# Tuning exact exchange for a two-site oxide polaron: verification in Python

```python
"""Koopmans tuning of exact exchange in a two-site oxide polaron model.

Result under test: choosing the exact-exchange fraction alpha so that the
occupied level is equal at charge f=0 and f=1 (lattice frozen at the polaron
geometry) makes the total energy E(f) nearly straight.
Symbols: U, V bare on-site and inter-site repulsion; PI host response matrix;
a_sl fraction of on-site self-Hartree curvature removed by semilocal exchange;
t hopping; g, K lattice coupling and stiffness; q lattice coordinate;
z = (n1-n2)/f charge imbalance; A, B net on-site and inter-site interactions.
Energies are in eV, lengths in nm, times in s.
"""
import numpy as np
from scipy import constants as sc, integrate, linalg, optimize

kB = sc.k / sc.e
hbar = sc.hbar / sc.e
spacing = 0.30
eps_inf = 7.0
U = 12.0
V = sc.e / (4 * np.pi * sc.epsilon_0 * spacing * 1e-9)
screened_U = 3.0
P0 = U - screened_U
a_sl = 0.08
t = 0.20
g = 46.0
K = 3000.0
ER = g**2 / (2 * K)
phonon = 0.08
host_quantum = 15.0
COUL = np.array([[U, V], [V, U]])


def host_matrix(onsite, eps):
    inter = V * (1 - 1 / eps)
    return np.array([[onsite, inter], [inter, onsite]])


PI = host_matrix(P0, eps_inf)
P1 = PI[0, 1]


def semilocal(n, background=None):
    """Semilocal self-exchange energy and potential, linear part removed."""
    if background is None:
        return -0.5 * a_sl * U * (n @ n), -a_sl * U * n
    b = background
    c = a_sl * U * 9 / 4 * b**(2 / 3)
    energy = -c * np.sum((b + n)**(4/3) - b**(4/3) - 4/3 * b**(1/3) * n)
    return energy, -c * 4 / 3 * ((b + n)**(1/3) - b**(1/3))


def scf(alpha, f, q=None, pi=PI, background=None):
    """Return total energy, occupied level, z and q; q=None relaxes q."""
    start = np.sqrt([0.95, 0.05])
    rho = f * np.outer(start, start)
    for _ in range(20000):
        n = np.diag(rho)
        x = g * (n[0] - n[1]) / K if q is None else q
        h = np.array([[-g * x, -t], [-t, g * x]])
        v = COUL @ n + (1 - alpha) * semilocal(n, background)[1] - pi @ n
        levels, vectors = np.linalg.eigh(h + np.diag(v) - alpha * COUL * rho)
        c = vectors[:, 0]
        new = f * np.outer(c, c)
        change = np.abs(new - rho).max()
        rho = 0.5 * (rho + new)
        if change < 1e-12:
            break
    else:
        raise RuntimeError("self-consistency not reached")
    n = np.diag(new)
    energy = (np.sum(h * new) + 0.5 * n @ COUL @ n
              + (1 - alpha) * semilocal(n, background)[0]
              - 0.5 * alpha * np.sum(COUL * new**2)
              - 0.5 * n @ pi @ n + 0.5 * K * x**2)
    return energy, levels[0], c[0]**2 - c[1]**2, x


def mismatch(alpha, pi=PI, background=None):
    _, level_one, _, q = scf(alpha, 1.0, None, pi, background)
    return level_one - scf(alpha, 0.0, q, pi, background)[1]


def tune(pi=PI, background=None):
    return optimize.brentq(mismatch, 0.12, 0.27, args=(pi, background),
                           xtol=1e-11)


def barrier_scf(alpha, pi=PI, background=None):
    return (scf(alpha, 1.0, 0.0, pi, background)[0]
            - scf(alpha, 1.0, None, pi, background)[0])


def net(alpha):
    return (1 - alpha) * (1 - a_sl) * U - P0, (1 - alpha) * V - P1


def stiffness_J(alpha):
    A, B = net(alpha)
    return 2 * ER - (A - B) / 2


def barrier_formula(J):
    return (J - t)**2 / (2 * J)


def mismatch_formula(alpha):
    A, B = net(alpha)
    s = t / stiffness_J(alpha)
    z2 = 1 - s**2
    one = -2 * ER * z2 - t * s + 0.5 * (A + B + (A - B) * z2)
    return one + np.sqrt(4 * ER**2 * z2 + t**2)


def curvature_formula(alpha, f, z):
    A, B = net(alpha)
    d = A - B
    relax = f * d**2 * z**2 / 4 / (t / (1 - z**2)**1.5 + f * d / 2)
    return 0.5 * (A + B + d * z**2) - relax


# Tuning by self-consistent calculations, then by the closed equation.
aK = tune()
EK, levelK, zK, qK = scf(aK, 1.0)
A_K, B_K = net(aK)
assert abs(aK - optimize.brentq(mismatch_formula, 0.12, 0.27)) < 1e-7
w_plus, w_minus = 1 + zK**2, 1 - zK**2
a_estimate = 1 - (P0 * w_plus + P1 * w_minus) / (
    (1 - a_sl) * U * w_plus + V * w_minus)
assert abs(a_estimate - aK) < 1e-3


# Direct minimization with explicit host variables p.
def energy_definition(variables, alpha, f, q):
    angle, p = variables[0], variables[1:]
    c = np.array([np.cos(angle), np.sin(angle)])
    rho = f * np.outer(c, c)
    n = f * c**2
    return (-g * q * (n[0] - n[1]) - 2 * t * rho[0, 1] + K * q**2 / 2
            + n @ COUL @ n / 2 - alpha * np.sum(COUL * rho**2) / 2
            - (1 - alpha) * a_sl * U * (n @ n) / 2
            + p @ np.linalg.solve(PI, p) / 2 - n @ p)


for alpha, f in [(0.0, 0.7), (aK, 1.0), (0.25, 0.4)]:
    best = optimize.minimize(energy_definition, [0.3, 5.0, 1.0],
                             args=(alpha, f, qK))
    assert abs(best.fun - scf(alpha, f, qK)[0]) < 1e-7

# Level as energy derivative, and the curvature formula.
step = 1e-3
for alpha in (0.0, 0.10, aK, 0.25):
    for f in (0.3, 0.7):
        mid = scf(alpha, f, qK)
        up, down = scf(alpha, f + step, qK)[0], scf(alpha, f - step, qK)[0]
        assert abs((up - down) / (2 * step) - mid[1]) < 1e-5
        second = (up + down - 2 * mid[0]) / step**2
        assert abs(second - curvature_formula(alpha, f, mid[2])) < 1e-4

# Least exchange fraction for a localized polaron.
a_loc = 1 - (P0 - P1 + 2 * (2 * ER - t)) / ((1 - a_sl) * U - V)
assert abs(scf(a_loc - 0.01, 1.0)[2]) < 1e-5
z_above = scf(a_loc + 0.01, 1.0)[2]
assert z_above > 0.1
assert abs(z_above - np.sqrt(1 - (t / stiffness_J(a_loc + 0.01))**2)) < 1e-6

# Straightness judged from total energies alone.
charges = np.linspace(0, 1, 21)


def departure(alpha, grid=charges):
    e = np.array([scf(alpha, f, qK)[0] for f in grid])
    return e, e - (1 - grid) * e[0] - grid * e[-1]


rows = {}
for alpha in (0.0, aK, 0.25):
    e, dev = departure(alpha)
    second = np.diff(e, 2) / (charges[1] - charges[0])**2
    rows[alpha] = (scf(alpha, 0, qK)[1], scf(alpha, 1, qK)[1], e[-1] - e[0],
                   dev[np.argmax(abs(dev))], np.sqrt(np.mean(second**2)),
                   scf(alpha, 1, qK)[2], second.min(), second.max())
assert rows[0.0][6] > 0 and rows[0.25][7] < 0
for other in (0.0, 0.25):
    assert abs(rows[aK][3]) < 0.05 * abs(rows[other][3])
    assert rows[aK][4] < 0.05 * rows[other][4]
coarse = np.linspace(0, 1, 11)
a_straight = optimize.minimize_scalar(
    lambda a: np.sum(departure(a, coarse)[1]**2), bounds=(0.12, 0.26),
    method="bounded", options={"xatol": 1e-6}).x
assert abs(a_straight - aK) < 1e-3

# Barriers, and a reference with a quantum host oscillator.
for alpha in (0.10, aK, 0.25):
    assert net(alpha)[0] - net(alpha)[1] > -2 * t
    assert abs(barrier_scf(alpha) - barrier_formula(stiffness_J(alpha))) < 1e-8
dressing = np.exp(-(P0 - P1) / (2 * host_quantum))
coupling = np.sqrt(host_quantum * (P0 - P1) / 4)
levels_kept = 30
ladder = np.diag(np.sqrt(np.arange(1, levels_kept)), 1)
sz, sx = np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [1.0, 0.0]])
one_host = np.eye(levels_kept)


def quantum_surface(q):
    H = (np.kron(-g * q * sz - t / dressing * sx, one_host)
         + np.kron(np.eye(2), host_quantum * ladder.T @ ladder)
         + coupling * np.kron(sz, ladder + ladder.T))
    return np.linalg.eigvalsh(H)[0] + K * q**2 / 2


well = optimize.minimize_scalar(quantum_surface, method="bounded",
                                bounds=(0.3 * g / K, 1.3 * g / K))
barrier_ref = quantum_surface(0.0) - well.fun
assert abs(barrier_ref - barrier_formula(2 * ER)) < 2e-3
fast_host = -(P0 - P1) / 4 - np.hypot(g * qK, t) + K * qK**2 / 2
assert abs(quantum_surface(qK) - fast_host) < 3e-3


# Adiabatic surface with z = sin(phi); d = A-B, constant (A+B)/4 left out.
def surface(phi, d):
    q = (t * np.tan(phi) + d / 2 * np.sin(phi)) / g
    e = (-g * q * np.sin(phi) - t * np.cos(phi) + d / 4 * np.sin(phi)**2
         + K * q**2 / 2)
    return q, e


dK = A_K - B_K
q_test, e_test = surface(0.8, dK)
assert abs(scf(aK, 1, q_test)[0] - e_test - (A_K + B_K) / 4) < 1e-8
mass = K / (phonon / hbar)**2


def hop_rate(d, T):
    q, e = surface(np.linspace(0, np.arctan(3 * 2 * ER / t), 20001), d)
    weight = integrate.trapezoid(np.exp(-(e - e[0]) / (kB * T)), q)
    return np.sqrt(kB * T / (2 * np.pi * mass)) / weight


def mobility(d, T):
    return hop_rate(d, T) * (spacing * 1e-7)**2 / (kB * T)


sK = np.sqrt(1 - zK**2)
K_well = K - g**2 / (t / sK**3 + dK / 2)
barrier_K = barrier_formula(stiffness_J(aK))
harmonic = (np.sqrt(K_well / mass) / (2 * np.pi)
            * np.exp(-barrier_K / (kB * 30)))
assert abs(hop_rate(dK, 30) / harmonic - 1) < 0.05
sites = np.arange(-20, 21)
master = np.diag(np.ones(40), 1) + np.diag(np.ones(40), -1)
master -= np.diag(master.sum(axis=0))
spread = linalg.expm(master)[:, 20] @ sites**2
assert abs(spread - 2.0) < 1e-8

# Simple indicators of neglected effects; the nonadiabatic ratio is for A=B.
K_top = K - g**2 / (t + dK / 2)
dq = 2e-5
K_num = 2 * (scf(aK, 1, dq)[0] - scf(aK, 1, 0.0)[0]) / dq**2
assert abs(K_num / K_top - 1) < 2e-3 and K_top < 0
top_quantum = hbar * np.sqrt(-K_top / mass)
u = top_quantum / (kB * 300)
assert u < 2 * np.pi
tunnel = integrate.quad(lambda x: np.exp(-x) / (1 + np.exp(-2*np.pi*x/u)),
                        -60, 60, points=[0], limit=300)[0]
assert abs(tunnel - (u / 2) / np.sin(u / 2)) < 1e-5


def adiabatic_ratio(T):
    return hbar * g * np.sqrt(kB * T / mass) / (4 * t**2)


vec = [np.linalg.eigh(-g * x * sz - t * sx)[1] for x in (0.0, 1e-6)]
rotation = abs(vec[0][:, 1] @ vec[1][:, 0]) / 1e-6
assert abs(rotation / (g / (2 * t)) - 1) < 1e-4
pi_soft = host_matrix(0.97 * P0, eps_inf)
pi_aniso = host_matrix(P0, 8.5)
a_soft, a_aniso, a_curved = tune(pi_soft), tune(pi_aniso), tune(PI, 3.0)

print(f"site spacing {spacing:.2f} nm; dielectric constant {eps_inf:.1f}")
print(f"bare U {U:.2f} eV; bare V {V:.4f} eV; semilocal a {a_sl:.2f}")
print(f"host response P0 {P0:.3f} eV; P1 {P1:.4f} eV")
print(f"hopping t {t:.3f} eV; g {g:.1f} eV/nm; K {K:.0f} eV/nm^2")
print(f"lattice relaxation energy E_R {ER:.4f} eV")
print(f"phonon quantum {phonon:.3f} eV; host quantum {host_quantum:.1f} eV")
print(f"least alpha for localization {a_loc:.4f}")
for alpha in (0.12, 0.27):
    print(f"level mismatch at alpha {alpha:.2f}: {mismatch(alpha):.4f} eV")
print(f"tuned alpha {aK:.5f}; explicit estimate {a_estimate:.5f}")
print(f"alpha from straightest total energy {a_straight:.5f}")
print(f"tuned A {A_K:.5f} eV; B {B_K:.5f} eV; J {stiffness_J(aK):.5f} eV")
print(f"tuned polaron z {zK:.5f}; q {qK:.6f} nm")
print("Same frozen q for the next three alpha values:")
for alpha, r in rows.items():
    print(f"alpha {alpha:.4f}: level(0) {r[0]:.5f}, level(1) {r[1]:.5f} eV")
    print(f"  E(1)-E(0) {r[2]:.5f} eV; z at f=1 {r[5]:.4f}")
    print(f"  largest departure from line {1000*r[3]:.3f} meV")
    print(f"  rms curvature {r[4]:.5f} eV; range {r[6]:.5f} to {r[7]:.5f} eV")
for f in (0.25, 0.5, 0.75):
    print(f"tuned level at f={f:.2f}: {scf(aK, f, qK)[1]:.5f} eV")
for alpha in (0.10, aK, 0.25):
    print(f"barrier at alpha {alpha:.4f}: {barrier_scf(alpha):.4f} eV")
print(f"barrier, quantum-host reference {barrier_ref:.4f} eV")
print(f"barrier, fast-host formula {barrier_formula(2*ER):.4f} eV")
d25 = net(0.25)[0] - net(0.25)[1]
print(f"hop rate, tuned, 300 K: {hop_rate(dK, 300):.3e} 1/s")
print(f"mobility, tuned, 300 K: {mobility(dK, 300):.3e} cm^2/Vs")
print(f"mobility, alpha 0.25, 300 K: {mobility(d25, 300):.3e} cm^2/Vs")
print(f"mobility, fast host, 300 K: {mobility(0.0, 300):.3e} cm^2/Vs")
print(f"mobility, tuned, 1000 K: {mobility(dK, 1000):.3e} cm^2/Vs")
print(f"tuned barrier/kT: 300 K {barrier_K/(kB*300):.2f}; "
      f"1000 K {barrier_K/(kB*1000):.2f}")
print(f"P0 lower by 3%: alpha {a_soft:.4f}, "
      f"barrier {barrier_scf(a_soft, pi_soft):.4f} eV")
print(f"dielectric constant 8.5: alpha {a_aniso:.4f}, "
      f"barrier {barrier_scf(a_aniso, pi_aniso):.4f} eV")
print(f"4/3-power exchange, background 3: alpha {a_curved:.4f}, "
      f"barrier {barrier_scf(a_curved, PI, 3.0):.4f} eV")
print(f"host dressing of hopping: factor {dressing:.4f}")
print(f"barrier-top quantum {top_quantum:.4f} eV; "
      f"tunnelling factor at 300 K {tunnel:.2f}")
print(f"nonadiabatic ratio for A=B: 300 K {adiabatic_ratio(300):.3f}; "
      f"1000 K {adiabatic_ratio(1000):.3f}")
print(f"site bias in a 1 MV/cm field {1e6*spacing*1e-7:.3f} eV")
print("checks complete")
```

Running it gives:

```
site spacing 0.30 nm; dielectric constant 7.0
bare U 12.00 eV; bare V 4.7999 eV; semilocal a 0.08
host response P0 9.000 eV; P1 4.1142 eV
hopping t 0.200 eV; g 46.0 eV/nm; K 3000 eV/nm^2
lattice relaxation energy E_R 0.3527 eV
phonon quantum 0.080 eV; host quantum 15.0 eV
least alpha for localization 0.0551
level mismatch at alpha 0.12: 0.6539 eV
level mismatch at alpha 0.27: -0.9311 eV
tuned alpha 0.18381; explicit estimate 0.18374
alpha from straightest total energy 0.18382
tuned A 0.01069 eV; B -0.19659 eV; J 0.60169 eV
tuned polaron z 0.94314; q 0.014461 nm
Same frozen q for the next three alpha values:
alpha 0.0000: level(0) -0.69464, level(1) 1.08429 eV
  E(1)-E(0) 0.23883 eV; z at f=1 0.6961
  largest departure from line -223.709 meV
  rms curvature 1.78671 eV; range 1.52849 to 1.97557 eV
alpha 0.1838: level(0) -0.69464, level(1) -0.69464 eV
  E(1)-E(0) -0.69426 eV; z at f=1 0.9431
  largest departure from line -0.039 meV
  rms curvature 0.00125 eV; range -0.00219 to 0.00192 eV
alpha 0.2500: level(0) -0.69464, level(1) -1.40760 eV
  E(1)-E(0) -1.05089 eV; z at f=1 0.9675
  largest departure from line 89.123 meV
  rms curvature 0.71296 eV; range -0.71411 to -0.71164 eV
tuned level at f=0.25: -0.69423 eV
tuned level at f=0.50: -0.69407 eV
tuned level at f=0.75: -0.69420 eV
barrier at alpha 0.1000: 0.0289 eV
barrier at alpha 0.1838: 0.1341 eV
barrier at alpha 0.2500: 0.2288 eV
barrier, quantum-host reference 0.1810 eV
barrier, fast-host formula 0.1810 eV
hop rate, tuned, 300 K: 9.918e+10 1/s
mobility, tuned, 300 K: 3.453e-03 cm^2/Vs
mobility, alpha 0.25, 300 K: 9.342e-05 cm^2/Vs
mobility, fast host, 300 K: 5.833e-04 cm^2/Vs
mobility, tuned, 1000 K: 3.816e-02 cm^2/Vs
tuned barrier/kT: 300 K 5.19; 1000 K 1.56
P0 lower by 3%: alpha 0.2074, barrier 0.1072 eV
dielectric constant 8.5: alpha 0.1829, barrier 0.1063 eV
4/3-power exchange, background 3: alpha 0.1901, barrier 0.1262 eV
host dressing of hopping: factor 0.8497
barrier-top quantum 0.0920 eV; tunnelling factor at 300 K 1.82
nonadiabatic ratio for A=B: 300 K 0.068; 1000 K 0.123
site bias in a 1 MV/cm field 0.030 eV
checks complete
```
